\section*{Charge held by a conducting liquid in a full, grounded tank}

\subsection*{Question}

A stream of liquid carries electric charge into a closed metal tank at the constant rate $I$. The tank is full, and liquid leaves at the same volume rate $F$ at which it enters. The liquid volume is $V$, and the residence time is $\theta=V/F$. The liquid has permittivity $\varepsilon$ and conductivity $\kappa$, and its relaxation time is $\tau=\varepsilon/\kappa$.

\begin{enumerate}
\item[(a)] Find the conduction current that leaves the liquid when it holds the net charge $Q$. (5 marks)
\item[(b)] Find the steady charge $Q_s$ for a well-mixed tank. (4 marks)
\item[(c)] Show that every initial charge evolves towards $Q_s$. (3 marks)
\item[(d)] Confirm the result of (a) by direct integration over the wall of an ellipsoidal tank, and find the potential at its centre. (5 marks)
\item[(e)] Replace the mixed flow by plug flow, and bound the change in the steady charge. (4 marks)
\item[(f)] Evaluate the results for an isopropanol-water rinse mixture in a grounded steel vessel. (4 marks)
\end{enumerate}

\subsection*{Premises and conventions}

SI units are used. The area element $d\mathbf A$ points out of the liquid. The current $I$ is the charge carried in by the flow per unit time, and it is taken as positive. For a negative $I$ all charges, currents and potentials below change sign.

\begin{enumerate}
\item The closed surface $S$ lies in the liquid just inside the wall and crosses the inlet and outlet openings. The thin charged layer at the metal surface lies outside $S$ and is counted with the wall. Its volume is neglected, so that $S$ encloses the volume $V$. The charge $Q$ is the net free charge inside $S$.
\item The liquid fills the tank, so $S$ has no part that borders on gas.
\item $\varepsilon$ and $\kappa$ are uniform and constant inside and on $S$. The liquid is a linear dielectric with $\mathbf D=\varepsilon\mathbf E$.
\item The current density is $\mathbf J=\kappa\mathbf E+\rho\mathbf u$, where $\rho$ is the free charge density and $\mathbf u$ the liquid velocity. Diffusion of charge is left out.
\item The liquid is incompressible. It crosses $S$ at the two openings and nowhere else. The flow brings no charge from the wall layer into the interior.
\item In parts (b) to (d) and in the mixed case of (f), mixing is ideal: the charge density is $Q/V$ throughout the tank and in the liquid that leaves it.
\end{enumerate}

\subsection*{(a) Conduction current}

By premise 4, the conduction current out through $S$ is the surface integral of $\kappa\mathbf E$. Since $\kappa$ has the same value at every point of $S$, it can be taken out of the integral:
\begin{equation}
I_c=\oint_S\kappa\,\mathbf E\cdot d\mathbf A
=\kappa\oint_S\mathbf E\cdot d\mathbf A .
\label{eq:leak1}
\end{equation}
Gauss's law relates the flux of $\mathbf D$ to the enclosed free charge. Since $\varepsilon$ is also uniform on $S$,
\begin{equation}
Q=\oint_S\mathbf D\cdot d\mathbf A
=\varepsilon\oint_S\mathbf E\cdot d\mathbf A .
\label{eq:gauss}
\end{equation}
Eliminating the flux of $\mathbf E$ between \eqref{eq:leak1} and \eqref{eq:gauss} gives
\begin{equation}
I_c=\frac{\kappa}{\varepsilon}\,Q=\frac{Q}{\tau}.
\label{eq:leak}
\end{equation}
The field at a given point of the wall depends on the shape of the tank and on the distribution of charge. Equation \eqref{eq:leak} contains the total flux of that field, which the enclosed charge fixes. The conduction current therefore depends on neither the shape nor the distribution. Conduction through the openings is included in $I_c$, because $S$ is closed across them.

\subsection*{(b) Steady charge}

Charge is conserved. The charge inside $S$ grows by what the flow carries in, and it falls by what the flow carries out and by what is conducted out:
\begin{equation}
\frac{dQ}{dt}=I-I_{\mathrm{out}}-I_c .
\label{eq:balance0}
\end{equation}
The outgoing liquid has charge density $Q/V$ by premise 6, and its volume rate is $F$. Hence
\begin{equation}
I_{\mathrm{out}}=F\,\frac{Q}{V}=\frac{Q}{\theta}.
\label{eq:out}
\end{equation}
Inserting \eqref{eq:leak} and \eqref{eq:out} in \eqref{eq:balance0} yields
\begin{equation}
\frac{dQ}{dt}=I-\frac{Q}{\theta}-\frac{Q}{\tau}.
\label{eq:balance}
\end{equation}
In the steady state the left side is zero, so that
\begin{equation}
I=Q_s\left(\frac1\tau+\frac1\theta\right)
=\frac{Q_s}{\tau}\left(1+\frac{\tau}{\theta}\right).
\end{equation}
Solving for the charge gives the required result:
\begin{equation}
\boxed{\,Q_s=\frac{I\tau}{1+\tau/\theta}\,}
\label{eq:main}
\end{equation}
The volume and the flow rate enter through their ratio $\theta$. No other property of the geometry appears. Two tanks of different shape with equal $I$, $\tau$ and $\theta$ thus hold equal charges.

The two limits follow from \eqref{eq:main}. For $\tau/\theta\to0$ the charge tends to $I\tau$, and conduction removes all of the incoming current. For $\tau/\theta\to\infty$ it tends to $I\theta$, and the outflow removes all of it.

\subsection*{(c) Approach to the steady state}

Define a combined time $T$ by
\begin{equation}
\frac1T=\frac1\tau+\frac1\theta ,
\qquad Q_s=IT .
\label{eq:T}
\end{equation}
Equation \eqref{eq:balance} then reads $dQ/dt=-(Q-Q_s)/T$. Since $Q_s$ is constant, the difference $Q-Q_s$ obeys
\begin{equation}
\frac{d}{dt}(Q-Q_s)=-\frac{Q-Q_s}{T}.
\end{equation}
With $Q(0)=Q_0$ the solution is
\begin{equation}
Q(t)=Q_s+(Q_0-Q_s)\,e^{-t/T}.
\label{eq:time}
\end{equation}
Both $\tau$ and $\theta$ are positive, so $T$ is positive and the exponential vanishes as $t\to\infty$. Every initial charge therefore leads to $Q_s$.

The same charge follows from a sum over past arrivals. Of the charge $I\,du$ that entered during an interval $du$ at a time $u$ earlier, the fraction $e^{-u/\tau}e^{-u/\theta}$ remains, because conduction and outflow remove charge at the independent rates $1/\tau$ and $1/\theta$. Summation over all earlier times gives
\begin{equation}
\int_0^\infty I\,e^{-u/\tau}e^{-u/\theta}\,du=IT=Q_s .
\end{equation}

\subsection*{(d) Direct check on an ellipsoidal tank}

Let the wall be the ellipsoid with semi-axes $a_1,a_2,a_3$ along $x,y,z$. The openings are taken to be so small that $S$ may be treated as a complete equipotential. The potential $\Phi$ is measured from its value on $S$, so $\Phi=0$ there. With uniform density $\rho=Q/V$, the potential must satisfy $\nabla^2\Phi=-\rho/\varepsilon$. Put
\begin{equation}
s=\frac1{a_1^2}+\frac1{a_2^2}+\frac1{a_3^2}
\end{equation}
and consider
\begin{equation}
\Phi=\frac{\rho}{2\varepsilon s}
\left(1-\frac{x^2}{a_1^2}-\frac{y^2}{a_2^2}-\frac{z^2}{a_3^2}\right).
\label{eq:phi}
\end{equation}
The bracket vanishes on the ellipsoid, and its Laplacian is $-2s$. Both conditions are met, and by the uniqueness theorem for Poisson's equation with a prescribed boundary potential, \eqref{eq:phi} is the solution. The field $\mathbf E=-\nabla\Phi$ is
\begin{equation}
\mathbf E=\frac{\rho}{\varepsilon s}
\left(\frac{x}{a_1^2},\frac{y}{a_2^2},\frac{z}{a_3^2}\right).
\end{equation}

Describe the wall by angles $0\le\vartheta\le\pi$ and $0\le\varphi<2\pi$:
\begin{equation}
\mathbf r=(a_1\sin\vartheta\cos\varphi,\;
a_2\sin\vartheta\sin\varphi,\;a_3\cos\vartheta).
\end{equation}
The outward area element is the cross product of the two tangent vectors:
\begin{equation}
\begin{aligned}
d\mathbf A&=\left(\frac{\partial\mathbf r}{\partial\vartheta}\times
\frac{\partial\mathbf r}{\partial\varphi}\right)d\vartheta\,d\varphi\\
&=(a_2a_3\sin^2\vartheta\cos\varphi,\;
a_1a_3\sin^2\vartheta\sin\varphi,\;
a_1a_2\sin\vartheta\cos\vartheta)\,d\vartheta\,d\varphi .
\end{aligned}
\end{equation}
The scalar product with the field is therefore
\begin{equation}
\begin{aligned}
\mathbf E\cdot d\mathbf A=\frac{\rho}{\varepsilon s}\Big(
&\frac{a_2a_3}{a_1}\sin^3\vartheta\cos^2\varphi
+\frac{a_1a_3}{a_2}\sin^3\vartheta\sin^2\varphi\\
&+\frac{a_1a_2}{a_3}\sin\vartheta\cos^2\vartheta\Big)
d\vartheta\,d\varphi .
\end{aligned}
\end{equation}
In the first two terms the $\vartheta$ integral is $4/3$ and the $\varphi$ integral is $\pi$. In the third they are $2/3$ and $2\pi$. Each angular factor thus integrates to $4\pi/3$, and
\begin{equation}
\begin{aligned}
I_c&=\frac{\kappa\rho}{\varepsilon s}\,\frac{4\pi}{3}
\left(\frac{a_2a_3}{a_1}+\frac{a_1a_3}{a_2}+\frac{a_1a_2}{a_3}\right)\\
&=\frac{\kappa\rho}{\varepsilon s}\,\frac{4\pi}{3}\,a_1a_2a_3\,s
=\frac{\kappa}{\varepsilon}\,\rho V=\frac{Q}{\tau}.
\end{aligned}
\end{equation}
The factor $s$ cancels, and the result agrees with \eqref{eq:leak} for every choice of the three semi-axes.

The potential at the centre follows from \eqref{eq:phi} with $x=y=z=0$:
\begin{equation}
\Phi_0=\frac{\rho}{2\varepsilon s}=\frac{Q}{2\varepsilon Vs}.
\label{eq:centre}
\end{equation}
Here $s$ remains. At fixed charge and volume the central potential depends on the shape, whereas the steady charge does not.

\subsection*{(e) Dependence on the mixing premise}

Without premise 6, equations \eqref{eq:leak} and \eqref{eq:balance0} still give, in the steady state,
\begin{equation}
Q=\tau\,(I-I_{\mathrm{out}}).
\label{eq:general}
\end{equation}
The flow pattern affects the charge through the outgoing convected current alone.

In plug flow every liquid element stays in the tank for the same time $\theta$ and does not mix with its neighbours. Local charge conservation reads
\begin{equation}
\frac{\partial\rho}{\partial t}
+\nabla\cdot(\kappa\mathbf E+\rho\mathbf u)=0 .
\end{equation}
Uniform $\kappa$ and $\varepsilon$ give $\nabla\cdot(\kappa\mathbf E)=\kappa\rho/\varepsilon=\rho/\tau$. Incompressibility gives $\nabla\cdot(\rho\mathbf u)=\mathbf u\cdot\nabla\rho$. Along the path of an element,
\begin{equation}
\frac{d\rho}{du}=-\frac{\rho}{\tau},
\qquad \rho(u)=\rho_{\mathrm{in}}\,e^{-u/\tau},
\end{equation}
where $u$ is the time since entry and $\rho_{\mathrm{in}}=I/F$ is taken as uniform over the inlet. Liquid with ages between $u$ and $u+du$ occupies the volume $F\,du$. The plug-flow charge is therefore
\begin{equation}
Q_p=\int_0^\theta F\rho_{\mathrm{in}}\,e^{-u/\tau}\,du
=I\tau\left(1-e^{-\theta/\tau}\right).
\label{eq:plug}
\end{equation}
This agrees with \eqref{eq:general}, because here $I_{\mathrm{out}}=I\,e^{-\theta/\tau}$.

For $x=\theta/\tau>0$ the inequality $e^x>1+x$ gives $e^{-x}<1/(1+x)$. Hence
\begin{equation}
Q_s=I\tau\left(1-\frac{1}{1+x}\right)<Q_p<I\tau .
\end{equation}
From \eqref{eq:main}, $I\tau=Q_s(1+\tau/\theta)$. The relative change caused by the new flow pattern is thus bounded by
\begin{equation}
0<\frac{Q_p-Q_s}{Q_s}<\frac{\tau}{\theta}.
\label{eq:bound}
\end{equation}

\subsection*{(f) Isopropanol-water mixture in a grounded steel vessel}

The model mixture has an assumed relative permittivity $\varepsilon_r=40$ and an assumed conductivity of 1.0 microsiemens per metre. The vessel holds 24 litres, and the flow is 0.20 litres per second. The incoming liquid carries an assumed current of 50 nA. These are parameters of the model, and the values below belong to it.

The two times are
\begin{equation}
\begin{aligned}
\tau&=\frac{\varepsilon_r\varepsilon_0}{\kappa}
=0.354\ \mathrm{ms},\\
\theta&=\frac VF=120\ \mathrm{s}.
\end{aligned}
\end{equation}
Their ratio $\tau/\theta$ is 2.95 parts per million. Equation \eqref{eq:main} gives
\begin{equation}
Q_s=\frac{I\tau}{1+\tau/\theta}
=17.7\ \mathrm{pC}.
\end{equation}
Conduction removes $Q_s/\tau=50.0$ nA, and the outgoing liquid carries $Q_s/\theta=0.148$ pA. The sum of these currents equals $I$.

By \eqref{eq:bound}, plug flow would raise the charge by a fraction smaller than $\tau/\theta$. The stated charge therefore holds for both flow patterns to the three figures printed.

To compare shapes, take a spherical vessel and an elongated spheroidal one of the same volume. The spheroid has semi-axes $a,a,\lambda a$ with $\lambda=3$. From $V=4\pi\lambda a^3/3$ and \eqref{eq:centre},
\begin{equation}
a=\left(\frac{3V}{4\pi\lambda}\right)^{1/3},\qquad
\Phi_0=\frac{Q_s\,a^2}{2\varepsilon V\,(2+\lambda^{-2})}.
\end{equation}
The sphere is the case $\lambda=1$. With ideal mixing the central potentials are 11.1 mV in the sphere and 7.60 mV in the spheroid. Both vessels hold the same charge, $Q_s=17.7$ pC.